CURRENT REVERSAL AND SUCCESSIVE TRANSITION TIMES

A constant current drawn from a still solution changes the surface concentrations in proportion to √t. Because diffusion is linear, the responses to several current steps add. This page derives three results from that fact: the reverse transition time for a dissolved product and the second transition times of a stepwise reduction and of a mixture. The reverse transition time for a metal deposit follows from the charge. It ends with silver deposition and stripping.

1. PREMISES AND CONVENTIONS

Geometry. The electrode is flat, with area A. The solution fills x ≥ 0, where x is the distance from the electrode, and it extends to infinity.

Transport. Dissolved species move by diffusion alone, each with a constant diffusion coefficient D. There is no convection, no migration and no reaction within the solution.

Start. At t = 0 each species has a uniform concentration C*, which is zero for products.

Current. The symbols i, i_f and i_r are positive magnitudes. The forward current i_f drives a reduction, and the reverse current i_r drives an oxidation. The named electrode reactions carry the whole current, so no part of it charges the double layer.

Flux. J(t) is the net amount of a dissolved species that the electrode takes from the solution, per area and time. It is negative when the electrode releases the species.

Transition. A transition occurs when the reactant that sustains the current is used up at the electrode. For a dissolved reactant this means that its surface concentration reaches zero. For a deposit it means that the deposited amount reaches zero.

F is the Faraday constant, and n is the number of electrons per formula unit reacted.

2. SURFACE CONCENTRATION FROM THE FLUX

Let u(x,t) = C* − C(x,t) be the concentration deficit. Fick's laws give

  ∂u/∂t = D ∂²u/∂x²,  −D ∂u/∂x = J(t) at x = 0,   (1)

with u = 0 at t = 0 and u → 0 as x → ∞. The sign in the second relation follows from the convention: a species that is consumed diffuses towards the electrode, so u falls with x at the surface while J is positive.

Take the Laplace transform in time, with variable s, and mark transforms by L[ ]. Since u vanishes at t = 0, the diffusion equation becomes

  s L[u] = D d²L[u]/dx².

The solution that vanishes at large x is L[u] = B exp(−x√(s/D)). The flux condition gives D√(s/D) B = L[J], hence B = L[J]/√(sD). At the surface, with u₀(t) = u(0,t),

  L[u₀] = L[J]/√(sD).   (2)

The function 1/√(πt) has the transform 1/√s. By the convolution theorem,

  u₀(t) = C* − C(0,t) = (1/√(πD)) ∫₀ᵗ J(t′)/√(t − t′) dt′.   (3)

This relation is linear in J, which is what permits the superposition of current steps.

The inverse relation is also needed. Equation (2) can be written as L[J] = √D · s L[u₀]/√s. Because u₀(0) = 0, the product s L[u₀] is the transform of du₀/dt. Therefore

  J(t) = √(D/π) ∫₀ᵗ (du₀/dt′)/√(t − t′) dt′.   (4)

3. ONE CONSTANT CURRENT

For constant J, substitute w = t − t′ in (3). The integral of 1/√w from 0 to t is 2√t, so

  u₀(t) = 2J√t/√(πD).   (5)

The full profile for constant J is

  u(x,t) = J [ 2√(t/(πD)) exp(−x²/(4Dt)) − (x/D) erfc(x/(2√(Dt))) ].   (6)

To verify it, differentiate once: ∂u/∂x = −(J/D) erfc(x/(2√(Dt))), which equals −J/D at x = 0, as (1) requires. A second differentiation gives D ∂²u/∂x² = J exp(−x²/(4Dt))/√(πDt), and this is also ∂u/∂t. Setting x = 0 in (6) returns (5). Integrating (6) over all x gives Jt, the amount removed per area.

For a single reduction O + n e⁻ → product, J = i/(nFA). The surface concentration of O reaches zero when u₀ = C*. Equation (5) then gives the Sand equation for the transition time τ:

  √τ = nFAC*√(πD)/(2i).   (7)

Suppose that the current is kept up by a further reaction after τ, while the surface concentration of O stays at zero. Then u₀ = C*√(t/τ) up to τ, and u₀ = C* afterwards. In (4) only the times before τ contribute:

  J(t) = √(D/π) · C*/(2√τ) · ∫₀^τ dt′/√(t′(t − t′)).

With t′ = t sin²θ the integrand becomes 2 dθ, and the integral is 2 arcsin√(τ/t). Hence

  J(t) = C*√(D/(πτ)) arcsin√(τ/t),  t ≥ τ.   (8)

At t = τ the arcsine is π/2, and (8) joins the constant flux C*√(πD)/(2√τ) that held before. After τ the flux falls but stays positive. Species O therefore continues to carry part of the current after its own transition. This is why successive transition times do not simply add.

4. CURRENT REVERSAL WITH A DISSOLVED PRODUCT

Let O + n e⁻ → R, with R dissolved and absent at the start. The current i_f flows until t₁, where t₁ does not exceed the forward transition time. Then the current is switched to i_r in the opposite direction, and R is oxidised back to O.

The flux of R is −i_f/(nFA) before t₁ and +i_r/(nFA) after it. This is the sum of two steps:

  • a flux −i_f/(nFA) that starts at t = 0 and continues;
  • a flux +(i_f + i_r)/(nFA) that starts at t = t₁ and continues.

The second step contains i_f + i_r because it must cancel the old current as well as supply the new one. Apply (5) to each step, with the time counted from its own start. For t ≥ t₁,

  C_R(0,t) = 2/(nFA√(πD_R)) · [ i_f√t − (i_f + i_r)√(t − t₁) ].   (9)

The time derivative of the bracket is i_f/(2√t) − (i_f + i_r)/(2√(t − t₁)). It is negative, because the second term has the larger numerator and the smaller denominator. The surface concentration of R thus falls steadily and can cross zero once.

Let the crossing occur at t = t₁ + τ_r, and let p = i_f/i_r. Setting the bracket to zero and dividing by i_r gives

  p√(t₁ + τ_r) = (1 + p)√τ_r.

Both sides are positive, so squaring adds no false root:

  p²t₁ + p²τ_r = (1 + 2p + p²)τ_r.

The terms p²τ_r cancel, which leaves

  τ_r/t₁ = p²/(1 + 2p)  (dissolved product).   (10)

For equal currents p = 1 and τ_r = t₁/3. Neither D_R nor the concentration of O enters the ratio.

The fraction of the forward charge recovered by the reverse transition is

  i_r τ_r/(i_f t₁) = p/(1 + 2p).

This is below 1/2 for every p, since 2p < 1 + 2p. The rest of R is still in the solution, at a distance from the electrode.

5. CURRENT REVERSAL WITH A METAL DEPOSIT

Now let the product be silver metal:

  Ag⁺ + e⁻ → Ag,  n = 1.

The added premises are that the electrode is inert and bare at the start, that the deposit stays on it, that silver leaves it only through the reverse current, and that A stays constant. As before, t₁ does not exceed the forward transition time of Ag⁺.

The deposit does not diffuse away, so (9) does not describe it. Its amount per area, Γ, follows from the charge:

  Γ(t) = [ i_f t₁ − i_r(t − t₁) ]/(FA),  t ≥ t₁.   (11)

It reaches zero at t = t₁ + τ_r with

  τ_r/t₁ = i_f/i_r = p  (metal deposit).   (12)

For equal currents τ_r = t₁. The whole forward charge is recovered, in contrast to one third of it for a dissolved product.

The Ag⁺ ions in the solution still obey (3). Their flux is +i_f/(FA) before t₁ and −i_r/(FA) after it, so superposition gives

  C(0,t) = C* − 2/(FA√(πD)) · [ i_f√t − (i_f + i_r)√(t − t₁) ],  t ≥ t₁.   (13)

The bracket is the one in (9). It vanishes at a time t₁p²/(1 + 2p) after the reversal. In the silver system this instant marks the return of the surface concentration of Ag⁺ to its starting value C*. It is no transition, because metal remains: the fraction of the deposit left is 1 − p/(1 + 2p) = (1 + p)/(1 + 2p), or 2/3 for equal currents.

After that instant C(0,t) exceeds C*. For equal currents the stripping ends at t = 2t₁, where the bracket equals i_f√t₁(√2 − 2). With τ_f for the forward transition time, (7) turns the result into

  C(0,2t₁) = C* [ 1 + (2 − √2)√(t₁/τ_f) ].   (14)

The balance of silver confirms (12). By the integral of (6), the total deficit of Ag⁺ in the solution at time t₁ + τ_r is [ i_f(t₁ + τ_r) − (i_f + i_r)τ_r ]/(FA) = (i_f t₁ − i_r τ_r)/(FA). It vanishes when τ_r = pt₁. At that moment the solution has regained all its silver, although the profile is not yet uniform.

6. STEPWISE REDUCTION OF ONE SPECIES

Let a constant current i drive

  O + n₁ e⁻ → R₁,  then  R₁ + n₂ e⁻ → R₂,

where R₁ is dissolved and absent at the start. The second step is premised to begin when the surface concentration of O reaches zero, at τ₁. From then on that concentration stays at zero. The second transition comes a further time τ₂ later, when the surface concentration of R₁ reaches zero too.

Let v₁ and v₂ be the rates of the two steps per area. Step 1 consumes O, so J_O = v₁. Step 2 consumes R₁ and step 1 releases it, so J₁ = v₂ − v₁. The current is

  i/(FA) = n₁v₁ + n₂v₂ = (n₁ + n₂)J_O + n₂J₁.   (15)

Divide (15) by √(t − t′) and integrate over t′ from 0 to t. The left side gives 2i√t/(FA). On the right, (3) replaces each flux integral by a surface concentration:

  2i√t/(FA) = (n₁ + n₂)√(πD_O)[C_O* − C_O(0,t)] − n₂√(πD₁)C₁(0,t).   (16)

This holds before and after τ₁, although the separate fluxes vary with time after τ₁.

During the second stage C_O(0,t) = 0, so C₁(0,t) decreases linearly in √t. The rate v₂ is positive there: by (8), v₁ has fallen below its earlier value i/(n₁FA), and step 2 carries the difference. At t = τ₁ + τ₂ both surface concentrations are zero, and (16) reduces to

  √(τ₁ + τ₂) = (n₁ + n₂)FAC_O*√(πD_O)/(2i).   (17)

The first transition obeys (7) with n = n₁. Dividing (17) by that equation and squaring gives

  (τ₁ + τ₂)/τ₁ = (1 + n₂/n₁)²,

and subtracting 1 yields

  τ₂/τ₁ = 2n₂/n₁ + (n₂/n₁)².   (18)

For n₂ = n₁ this gives τ₂ = 3τ₁, and for n₂ = 2n₁ it gives τ₂ = 8τ₁. The diffusion coefficient of R₁ has dropped out, because its term in (16) vanishes at the second transition.

7. MIXTURE OF TWO REDUCIBLE SPECIES

Let species 1 and 2, with bulk concentrations C₁* and C₂*, be reduced independently with n₁ and n₂ electrons. Species 2 is premised to start reacting at τ₁, when the surface concentration of species 1 reaches zero and then stays there. The current is

  i/(FA) = n₁J₁ + n₂J₂.

The same division and integration as in section 6 give

  2i√t/(FA) = n₁√(πD₁)[C₁* − C₁(0,t)] + n₂√(πD₂)[C₂* − C₂(0,t)].   (19)

At t = τ₁ + τ₂ both surface concentrations are zero:

  √(τ₁ + τ₂) = FA[ n₁C₁*√(πD₁) + n₂C₂*√(πD₂) ]/(2i).

The first term on the right is √τ₁ by (7). Hence

  √(τ₁ + τ₂) − √τ₁ = n₂FAC₂*√(πD₂)/(2i).   (20)

The right side is √τ₂°, where τ₂° is the transition time that species 2 would show alone at the same current. Moving √τ₁ to the right and squaring gives

  τ₂ = τ₂° + 2√(τ₁τ₂°).   (21)

The second transition is thus delayed beyond τ₂°, because species 1 goes on taking part of the current.

8. ILLUSTRATION: SILVER DEPOSITION AND STRIPPING

A silver layer is plated on a flat inert contact pad and then stripped, under the premises of section 5. The current density is 0.5 mA/cm² in both directions, so p = 1. Deposition lasts t₁ = 12 s. The electrolyte is a model with an assumed Ag⁺ concentration C* = 10 mol/m³ and an assumed diffusion coefficient D = 10⁻⁹ m²/s.

Step 1: check the forward stage. Equation (7) gives a forward transition time τ_f = 29.2 s. This exceeds t₁, so the current is carried by Ag⁺ throughout the deposition. At the reversal the surface concentration has dropped to C*[1 − √(t₁/τ_f)] = 3.59 mol/m³.

Step 2: find the deposit. The charge passed is 6.00 mC/cm², which corresponds to 6.22 × 10⁻⁴ mol/m² of silver.

Step 3: find the reverse transition. Equation (12) gives

  τ_r = pt₁ = 12.0 s,

equal to the deposition time. The assumed values of C* and D do not enter this result; they served to check that t₁ is below τ_f.

Step 4: follow the ions. The surface concentration of Ag⁺ is back at C* after 4.00 s of stripping, which is t₁/3, with 2/3 of the deposit still in place. When the last silver leaves the pad, (14) gives a surface concentration of 13.8 mol/m³ in this model, above C*.

With the same t₁ and equal currents, a dissolved product would reach its reverse transition at that earlier time, 4.00 s. The deposit reaches it at 12.0 s because all of the product has stayed at the electrode.